# Solution key: rotations and net types of a crystal surface, with Ag(110) as the case

**Question.** (a) Find the net of a bulk-terminated Ag(110) surface. (b) Show from integer matrices that a net admits rotations of order 1, 2, 3, 4 and 6 and no others, that there are five types of net, and that there are ten plane point groups. (c) Prove the same results again from the shortest vectors of the net. (d) State what each route assumes.

**Marks.** (a) 3, (b) 10, (c) 10, (d) 2.

## Conventions and a shared lemma

A net is the set $\Lambda=\{m\mathbf a_1+n\mathbf a_2\}$ with integers $m,n$ and linearly independent vectors $\mathbf a_1,\mathbf a_2$ in the surface plane. Its holohedry $H$ is the group of all linear isometries $g$ of the plane with $g\Lambda=\Lambda$. A point group is any subgroup of a holohedry, and two point groups count as one if a rotation of the axes turns one into the other.

In a basis of the net, $g$ is represented by a matrix $M$ whose columns are the coordinates of $g\mathbf a_1$ and $g\mathbf a_2$. Two nets are of the same type if bases can be chosen in which their holohedries give the same set of matrices.

$C_n$ is the group generated by the rotation through $2\pi/n$. $D_n$ is $C_n$ together with $n$ reflections.

**Lemma.** $H$ is finite, and every finite group $G$ of linear isometries of the plane is a $C_n$ or a $D_n$.

*Proof.* Finitely many net vectors have a given length, and $g$ is fixed by the images of $\mathbf a_1$ and $\mathbf a_2$, so $H$ is finite. If $G$ contains a rotation other than the identity, let $\varphi$ be the smallest positive rotation angle in $G$. Every rotation angle in $G$, including $2\pi$, is a multiple of $\varphi$, since a remainder would be a smaller positive angle. So $\varphi=2\pi/n$ and the rotations form $C_n$. If the identity is the only rotation, $n=1$. If $G$ contains a reflection $s$, then for any reflection $t$ in $G$ the product $st$ is a rotation in $G$. The reflections are therefore the $n$ products of $s$ with the elements of $C_n$, and $G=D_n$. Their mirror lines are spaced by $\pi/n$, so two groups $D_n$ with equal $n$ differ by a rotation of the axes. ∎

The inversion $-1$, which in the plane is the rotation through $\pi$, maps every net onto itself. Hence $H$ contains $C_2$, and the order $n$ of its rotation group is even.

## (a) The Ag(110) net (3 marks)

Silver is fcc. With cube edge $L$, its lattice vectors are $\tfrac L2(h,k,l)$ with integers $h,k,l$ and $h+k+l$ even. Bulk termination means that the atoms on one side of a (110) plane keep their bulk positions.

A translation parallel to the surface is perpendicular to $[110]$, so $k=-h$. The parity condition then makes $l$ even. Every such translation is an integer combination of

$$\mathbf p=\tfrac L2(1,-1,0),\qquad \mathbf q=L(0,0,1).$$

These vectors are perpendicular, and $|\mathbf q|/|\mathbf p|=\sqrt2=$ 1.41. The net is primitive rectangular. **[2]**

The second layer contains an atom at $\tfrac L2(1,0,1)$ from a surface atom, up to the choice of outward normal. The part of this vector parallel to the surface is $L(\tfrac14,-\tfrac14,\tfrac12)=\tfrac12(\mathbf p+\mathbf q)$. In a top view, second-layer atoms therefore lie over the centres of the surface rectangles. This does not centre the net, because $\tfrac12(\mathbf p+\mathbf q)$ is not a lattice vector of the crystal. **[1]**

## (b) Route A: integer matrices (10 marks)

**A1. The restriction (2 marks).** Let $A$ be the matrix with columns $\mathbf a_1,\mathbf a_2$ in Cartesian components. If $g$ is in $H$, then $gA=AM$ with integer entries in $M$. Hence $M=A^{-1}gA$, and the trace of $M$ equals the trace of $g$. For a rotation through $2\pi/n$,

$$2\cos\frac{2\pi}{n}=k,\qquad k\ \text{an integer},\quad -2\le k\le 2 .$$

| $k$ | angle | order $n$ |
|---|---|---|
| 2 | $2\pi$ | 1 |
| 1 | $\pi/3$ | 6 |
| 0 | $\pi/2$ | 4 |
| −1 | $2\pi/3$ | 3 |
| −2 | $\pi$ | 2 |

For $n\ge2$ the angle $2\pi/n$ lies between 0 and $\pi$, where the cosine takes each value once, so the table is complete. A five-fold rotation would have trace 0.618, which is not an integer.

**A2. Nets with a mirror line (3 marks).** Let $H$ contain a reflection $s$. For any net vector $\mathbf v$, the net vector $\mathbf v+s\mathbf v$ lies on the mirror line and $\mathbf v-s\mathbf v$ lies on its normal. Since $\mathbf a_1$ and $\mathbf a_2$ span the plane, nonzero net vectors occur on both lines. Let $\mathbf p$ and $\mathbf q$ be the shortest ones on the mirror line and on the normal. Then $\mathbf v+s\mathbf v=m\mathbf p$ and $\mathbf v-s\mathbf v=n\mathbf q$ with integers $m,n$, so

$$\mathbf v=\tfrac12(m\mathbf p+n\mathbf q).$$

Up to integer combinations of $\mathbf p$ and $\mathbf q$, $\mathbf v$ is one of $0$, $\tfrac12\mathbf p$, $\tfrac12\mathbf q$, $\tfrac12(\mathbf p+\mathbf q)$. The second and third are excluded because $\mathbf p$ and $\mathbf q$ are shortest on their lines. Two cases remain.

- *Primitive:* $\mathbf p,\mathbf q$ form a basis, and $s$ has the matrix $\begin{pmatrix}1&0\\0&-1\end{pmatrix}$.
- *Centred:* $\tfrac12(\mathbf p+\mathbf q)$ and $\tfrac12(\mathbf p-\mathbf q)$ form a basis, and $s$ has the matrix $\begin{pmatrix}0&1\\1&0\end{pmatrix}$.

The first matrix has the form $1+2N$ with an integer matrix $N$, and the second has not. A change of basis by an integer matrix $P$ with integer inverse gives $P^{-1}(1+2N)P=1+2P^{-1}NP$, so the form is preserved. The two cases are therefore inequivalent.

**A3. Combination with rotations (3 marks).** The order $n$ of the rotation group of $H$ is even, so by A1 it is two, four or six.

*Four-fold and six-fold.* Treat the plane as the complex plane, and let $\omega=e^{2\pi i/n}$. For $n=4$, $\omega^2=-1$. For $n=6$, $\omega^2=\omega-1$. In both cases the numbers $x+y\omega$ with integers $x,y$ form a ring, which is a principal ideal domain (the Gaussian and the Eisenstein integers). The net is a finitely generated torsion-free module over this ring, so it is free by the structure theorem. Ring and net both have rank 2 over the integers, so one generator $a$ suffices:

$$\Lambda=\{xa+y\omega a\}.$$

For $n=4$ this is the square net, and for $n=6$ the hexagonal net. The reflection that fixes $a$ sends $\omega a$ to $\bar\omega a$, which is $-\omega a$ for $n=4$ and $a-\omega a$ for $n=6$. Both lie in the net, so the holohedries are $D_4$ and $D_6$.

*Two-fold.* Without a mirror line, $H=C_2$ and the net is oblique. With one, $H=D_2$ and the net is primitive or centred rectangular by A2. The second mirror line exchanges $\mathbf p$ and $\mathbf q$ and leads to the same case.

*All three two-fold types occur.*

- A quarter turn would send $\mathbf p$ to a multiple of $\mathbf q$ and $\mathbf q$ to a multiple of $\mathbf p$, which requires $|\mathbf p|=|\mathbf q|$.
- A sixth of a turn sends $\mathbf p$ to a vector with component $\tfrac12\mathbf p$. This is impossible in a primitive rectangular net. In a centred one it requires $\sqrt3\,|\mathbf p|=j|\mathbf q|$ with $j$ odd and positive. The same argument for $\mathbf q$ gives $\sqrt3\,|\mathbf q|=j'|\mathbf p|$ with $j'$ odd and positive. Then $jj'=3$, and the ratio of the sides is $\sqrt3$.
- So a primitive rectangle with unequal sides has $H=D_2$, and so has a centred one with $|\mathbf q|=2|\mathbf p|$.
- For an oblique net take $\mathbf a_1\cdot\mathbf a_1=1$, $\mathbf a_1\cdot\mathbf a_2=1/\sqrt2$, $\mathbf a_2\cdot\mathbf a_2=\sqrt3$ in some unit of area. By A2 a mirror line would require two nonzero perpendicular net vectors, with coordinates $(m,n)$ and $(m',n')$:

$$mm'+\frac{mn'+nm'}{\sqrt2}+nn'\sqrt3=0 .$$

Since $1,\sqrt2,\sqrt3$ are linearly independent over the rationals, $mm'=0$, $nn'=0$ and $mn'+nm'=0$. These conditions force one of the vectors to vanish, so there is no mirror line. The square and hexagonal nets have mirror lines, so this net is neither, and $H=C_2$.

The five types are oblique, primitive rectangular, centred rectangular, square and hexagonal.

**A4. Point groups (1 mark).** By the lemma and A1, a point group is $C_n$ or $D_n$ with $n=1,2,3,4,6$, which gives at most ten. All ten occur: $D_4$ contains $C_1,C_2,C_4,D_1,D_2,D_4$, and $D_6$ contains $C_3,C_6,D_3,D_6$. 

**A5. Ag(110) (1 mark).** In the basis $\mathbf p,\mathbf q$ of part (a), the rotation through $\varphi$ has the matrix

$$M(\varphi)=\begin{pmatrix}\cos\varphi&-\sqrt2\,\sin\varphi\\ \sin\varphi/\sqrt2&\cos\varphi\end{pmatrix}.$$

At $\varphi=\pi/2$ the trace is the integer 0, but the off-diagonal entries are $-\sqrt2$ and $1/\sqrt2$. The quarter turn is therefore not a symmetry: an integer trace is necessary, not sufficient. At $\varphi=\pi/3$ the diagonal entries are $\tfrac12$, so the sixth of a turn fails too. The reflections in the lines of $\mathbf p$ and $\mathbf q$ have integer matrices, so $H=D_2$.

A homogeneous strain $e$ along $\mathbf q$, with $\mathbf p$ held fixed, keeps the net primitive rectangular unless $\sqrt2(1+e)=1$. The net becomes square at $e=1/\sqrt2-1=$ −0.293.

## (c) Route B: shortest vectors (10 marks)

**B1. A reduced basis (2 marks).** Let $\mathbf a_1$ be a shortest nonzero net vector and $\mathbf a_2$ a shortest one not parallel to $\mathbf a_1$, with its sign chosen so that $\mathbf a_1\cdot\mathbf a_2\ge0$. Write

$$\alpha=\mathbf a_1\cdot\mathbf a_1,\quad \beta=\mathbf a_2\cdot\mathbf a_2,\quad \gamma=\mathbf a_1\cdot\mathbf a_2 .$$

Then $\alpha\le\beta$. Since $\mathbf a_2-\mathbf a_1$ is no shorter than $\mathbf a_2$, also $2\gamma\le\alpha$. Altogether

$$0\le2\gamma\le\alpha\le\beta .$$

These vectors form a basis. From any net vector, subtract an integer combination of $\mathbf a_1,\mathbf a_2$ so that the remainder is $x\mathbf a_1+y\mathbf a_2$ with $|x|,|y|\le\tfrac12$. Its squared length is at most $\tfrac14\alpha+\tfrac12\gamma+\tfrac14\beta\le\tfrac34\beta$. If $y\ne0$, it would be shorter than $\mathbf a_2$ and not parallel to $\mathbf a_1$, a contradiction. If $y=0$, it is shorter than $\mathbf a_1$ unless it vanishes. So the remainder is zero.

**B2. The short vectors (2 marks).** The vector $m\mathbf a_1+n\mathbf a_2$ has squared length

$$Q=\alpha m^2+2\gamma mn+\beta n^2=\alpha\Big(m+\frac{\gamma n}{\alpha}\Big)^2+\Big(\beta-\frac{\gamma^2}{\alpha}\Big)n^2 .$$

- For $|n|\ge2$: $\gamma^2/\alpha\le\alpha/4\le\beta/4$, so $Q\ge3\beta>\beta$.
- For $|n|=1$: $Q\ge\beta+|m|(|m|\alpha-2\gamma)\ge\beta$. Equality holds for $\pm\mathbf a_2$ and, if $2\gamma=\alpha$, also for $\pm(\mathbf a_2-\mathbf a_1)$.
- For $n=0$: the vector is a multiple of $\mathbf a_1$.

**B3. Counting symmetries (3 marks).** An element of $H$ sends $(\mathbf a_1,\mathbf a_2)$ to a pair $(\mathbf u,\mathbf v)$ of net vectors with

$$\mathbf u\cdot\mathbf u=\alpha,\quad \mathbf v\cdot\mathbf v=\beta,\quad \mathbf u\cdot\mathbf v=\gamma .$$

Conversely, each such pair defines a linear isometry that maps the net into itself. It preserves the cell area, so the image is the whole net. The order of $H$ is therefore the number of such pairs. The vectors $\mathbf u$ and $\mathbf v$ are not parallel, because $\gamma\le\alpha/2<\sqrt{\alpha\beta}$. With B2 the pairs can be listed.

| case | condition | pairs, each also with both signs reversed | order |
|---|---|---|---|
| 1 | $0<2\gamma<\alpha<\beta$ | $(\mathbf a_1,\mathbf a_2)$ | 2 |
| 2 | $0=\gamma,\ \alpha<\beta$ | $(\mathbf a_1,\mathbf a_2),(\mathbf a_1,-\mathbf a_2)$ | 4 |
| 3 | $2\gamma=\alpha<\beta$ | $(\mathbf a_1,\mathbf a_2),(\mathbf a_1,\mathbf a_1-\mathbf a_2)$ | 4 |
| 4 | $0<2\gamma<\alpha=\beta$ | $(\mathbf a_1,\mathbf a_2),(\mathbf a_2,\mathbf a_1)$ | 4 |
| 5 | $0=\gamma,\ \alpha=\beta$ | $(\mathbf a_1,\pm\mathbf a_2),(\mathbf a_2,\pm\mathbf a_1)$ | 8 |
| 6 | $2\gamma=\alpha=\beta$ | six choices of $\mathbf u$, two neighbours $\mathbf v$ for each | 12 |

In case 6 the six shortest vectors are spaced by $\pi/3$, and $\mathbf u\cdot\mathbf v=\alpha/2$ selects the two neighbours of $\mathbf u$; the last entry already includes both signs. Cases 2 to 6 contain a reflection, so by the lemma the holohedries are $C_2$ in case 1, $D_2$ in cases 2 to 4, $D_4$ in case 5 and $D_6$ in case 6.

**B4. Types, rotations and point groups (2 marks).** In case 3 the reflection exchanges the basis vectors $\mathbf a_2$ and $\mathbf a_1-\mathbf a_2$. In case 4 it exchanges $\mathbf a_1$ and $\mathbf a_2$. Both holohedries have the same four matrices, so cases 3 and 4 are one type, the centred rectangular net.

Case 2 is a different type. There the shortest net vectors along the two mirror lines, $\mathbf a_1$ and $\mathbf a_2$, generate the whole net. In case 4 those vectors are $\mathbf a_1+\mathbf a_2$ and $\mathbf a_1-\mathbf a_2$. They span twice the cell area and so generate half of the net vectors.

The remaining types differ in the order of $H$. Six cases thus give five types: oblique (1), primitive rectangular (2), centred rectangular (3 and 4), square (5) and hexagonal (6). Each condition can be met by a choice of $\alpha,\beta,\gamma$, so each type exists.

The rotations in $C_2,D_2,D_4,D_6$ have orders 1, 2, 3, 4 and 6, which is the crystallographic restriction.

Every point group is a subgroup of $D_4$ or $D_6$ up to a rotation of the axes, since $C_2$ and $D_2$ are contained in both. By the lemma, the subgroups of $D_N$ are $C_n$ and $D_n$ with $n$ a divisor of $N$. The divisors of 4 and 6 together are 1, 2, 3, 4, 6, which gives ten point groups.

**B5. Ag(110) (1 mark).** Here $\mathbf a_1=\mathbf p$, $\mathbf a_2=\mathbf q$ and $\alpha:\beta:\gamma=1:2:0$. This is case 2, with holohedry $D_2$, in agreement with A5.

Uniform warming of the free crystal does not change the case. Thermal expansion of a cubic crystal is isotropic, so $\alpha$ and $\beta$ grow by the same factor and $\gamma$ stays zero. With the compiled expansion coefficient of 18.9 ppm/K at 293 K (Kaye and Laby Online), taken as constant over a rise of 10 K, both edges lengthen by the fraction 1.89 × 10⁻⁴.

## (d) What each route assumes (2 marks)

**Both routes** assume two linearly independent translations, symmetries that are linear isometries of the plane, and the lemma. Both count types by the integer matrices of the holohedry. If nets were sorted by the group $H$ alone, the two rectangular nets would merge and four classes would remain.

**Route A** assumes that a symmetry has an integer matrix in a basis of the net, and that the trace does not depend on the basis. For the square and hexagonal nets it also takes from algebra that the Gaussian and Eisenstein integers are principal ideal domains, together with the structure theorem for modules over such rings. It does not use a reduced basis. **[1]**

**Route B** assumes that a net has finitely many vectors within any given length, so that shortest vectors exist. The rest follows from inequalities between $\alpha,\beta,\gamma$ and a finite count. It uses neither the trace nor the module theorem, and it obtains the restriction on $n$ after the holohedries, not before them. **[1]**